# Sondheimer oscillation period of a clean free-electron metal film: test program

```python
# RESULT UNDER TEST: a clean free-electron film of thickness d in a normal
# magnetic field B shows resistance oscillations whose period tends, at high
# field, to  Delta_B = 2 pi hbar kF / (e d).
# Symbols: kF Fermi wavenumber, mfp mean free path, kappa = d/mfp,
# x = e B d/(hbar kF), z = kappa + i x, p = specular fraction of the walls,
# S = (sigma_xx + i sigma_xy)/sigma_0, u = |v_z|/v_F.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline

hbar, e, me, kB = const.hbar, const.e, const.m_e, const.k
GX, GW = np.polynomial.legendre.leggauss(16)


def direction_nodes(kappa, xmax):
    """Composite Gauss nodes in u on [0,1], dense where exp(-z/u) turns fast."""
    tmax = 1 + 32 / kappa
    panels = int(xmax * (tmax - 1) / 8) + 60
    edges = np.concatenate(([0.0], 1 / np.linspace(tmax, 1, panels + 1)))
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return (mid + half * GX).ravel(), (half * GW).ravel()


def film_S(kappa, x, nodes, p=0.0):
    """Thickness-averaged conductivity by direct quadrature over directions."""
    u, w = nodes
    z = kappa + 1j * x
    E = np.exp(-z / u)
    loss = (1 - p) * (1 - E) / (1 - p * E)
    return kappa / z * (1 - 1.5 / z * np.sum(w * u * (1 - u**2) * loss))


def smooth_S(kappa, x, p=0.0):
    z = kappa + 1j * x
    return kappa / z * (1 - 3 * (1 - p) / (8 * z))


# --- Test: Lorentz trajectories with wall bounces against the formula ---
def trajectory_S(kappa, x, p):
    wct = x / kappa
    field = np.array([0.0, 0.0, 1.0])
    times = np.linspace(0, 40, 16001)

    def backward(t, y):          # time runs backward, in units of tau
        dv = wct * np.cross(y[:3], field)   # charge is negative
        return [dv[0], dv[1], dv[2], y[0] * np.exp(-t)]

    gu, wu = np.polynomial.legendre.leggauss(120)
    gh, wh = np.polynomial.legendre.leggauss(80)
    u, wu = (gu + 1) / 2, wu / 2
    h, wh = (gh + 1) / 2, wh / 2
    total = 0j
    for phi in 2 * np.pi * np.arange(3) / 3:
        sol = solve_ivp(backward, (0, 40), [np.cos(phi), np.sin(phi), 0, 0],
                        method="DOP853", t_eval=times, rtol=1e-9, atol=1e-11)
        gain = CubicSpline(times, sol.y[3])
        path_gain, previous = 0.0, 0.0
        for n in range(22):      # segment n is reached after n bounces
            T = np.minimum(kappa * (h[None, :] + n) / u[:, None], 40)
            now = gain(T)
            path_gain = path_gain + p**n * (now - previous)
            previous = now
        mean = np.sum(wu * (1 - u**2) * (path_gain @ wh))
        total += 3 * mean * (np.cos(phi) - 1j * np.sin(phi)) / 3
    return total                 # sigma_xx - i sigma_yx


for p_test in (0.0, 0.3):
    direct = trajectory_S(0.7, 3.0, p_test)
    formula = film_S(0.7, 3.0, direction_nodes(0.7, 30), p_test)
    assert abs(direct - formula) < 3e-4 * abs(formula), (direct, formula)

# --- Test: endpoint expansion, leading term and first correction ---
k0, x0 = 0.5, 300.0
z0 = k0 + 1j * x0
osc = film_S(k0, x0, direction_nodes(k0, x0)) - smooth_S(k0, x0)
ratio = osc / (3 * k0 * np.exp(-z0) / z0**4)
correction = z0 * (ratio - 1)
assert abs(correction + 9) < 0.35, correction

# --- Test: partly specular walls scale the fundamental by (1-p)^2 ---
xs = 60 + 2 * np.pi * np.arange(64) / 64
nodes = direction_nodes(k0, 360)
fund = []
for p in (0.0, 0.5):
    o = np.array([film_S(k0, x, nodes, p) - smooth_S(k0, x, p) for x in xs])
    fund.append(abs(np.mean(o * (k0 + 1j * xs)**4 * np.exp(1j * xs))))
specular_factor = fund[1] / fund[0]
assert abs(specular_factor - 0.25) < 0.005, specular_factor


# --- Simulated measurement: read the period from zeros of the curvature ---
def fermi_k(n):
    return (3 * np.pi**2 * n)**(1 / 3)


def measure(d, n, mass, mfp, fields):
    kF = fermi_k(n)
    tau = mfp * mass / (hbar * kF)
    kappa = d / mfp
    xf = kappa * e * fields * tau / mass
    nodes = direction_nodes(kappa, xf.max())
    rho = np.array([(1 / film_S(kappa, x, nodes)).real for x in xf])
    curv, b = np.diff(rho, 2), fields[1:-1]
    i = np.where(curv[:-1] * curv[1:] < 0)[0]
    zeros = b[i] - curv[i] * (b[i + 1] - b[i]) / (curv[i + 1] - curv[i])
    raw = 2 * (zeros[-1] - zeros[0]) / (len(zeros) - 1)
    x1, xN = 2 * np.pi * zeros[0] / raw, 2 * np.pi * zeros[-1] / raw
    corrected = raw * (1 + (17 / 4 + 2 * kappa) / (x1 * xN))
    return rho, zeros, raw, corrected


def period(d, kF):
    return 2 * np.pi * hbar * kF / (e * d)


density, d, mfp, temp = 8.5e28, 50e-6, 100e-6, 4.2
fields = np.linspace(4, 14, 501)
films = [(d, density, me), (80e-6, 18e28, 1.5 * me), (80e-6, density, me)]
results = []
for thick, n, mass in films:
    out = measure(thick, n, mass, mfp, fields)
    target = period(thick, fermi_k(n))
    assert abs(out[2] / target - 1) < 0.01, (out[2], target)
    assert abs(out[3] / target - 1) < 0.002, (out[3], target)
    assert abs(out[3] - target) < abs(out[2] - target)
    results.append((out, target))
(rho, zeros, raw, corrected), dB = results[0]

# --- Worked example: scales, smooth level and ripple ---
kF = fermi_k(density)
vF, EF = hbar * kF / me, (hbar * kF)**2 / (2 * me)
tau, kappa = mfp / vF, d / mfp
rho0 = me / (density * e**2 * tau)
B = 10.0
x = e * B * d / (hbar * kF)
plateau = 1 + 3 / (8 * kappa)
assert abs(rho.mean() - plateau) < 5e-3, (rho.mean(), plateau)
ripples = []
for field in (B, 3 * B):
    xb = e * field * d / (hbar * kF)
    S = film_S(kappa, xb, direction_nodes(kappa, xb))
    exact = abs(1 / S - 1 / smooth_S(kappa, xb))
    leading = 3 * np.exp(-kappa) / (kappa * xb**2)
    assert abs(exact / leading - 1) < 0.03, (exact, leading)
    ripples.append(exact)

# --- Neglected: Fermi-surface shape, r = kF (1 + delta P4(cos theta)) ---
delta = 0.01


def shape(mu):
    return 1 + delta * (35 * mu**4 - 30 * mu**2 + 3) / 8


def energy(kp, kz):
    r = np.hypot(kp, kz)
    return r**2 / (2 * shape(kz / r)**2)


theta = np.linspace(0.02, 1.5, 300)
kp = shape(np.cos(theta)) * np.sin(theta)
kz = shape(np.cos(theta)) * np.cos(theta)
step = 1e-5
vp = (energy(kp + step, kz) - energy(kp - step, kz)) / (2 * step)
vz = (energy(kp, kz + step) - energy(kp, kz - step)) / (2 * step)
pitch = vz * kp / vp             # relative to that of the sphere's tip
tip_radius = (1 + delta)**2 / (1 + 11 * delta)
assert np.argmax(pitch) == 0     # the tip still sets the limiting pitch
assert abs(pitch[0] - tip_radius) < 1e-3, (pitch[0], tip_radius)

# --- Neglected: thermal smearing of the phase, x varies as E^(-1/2) ---
w = np.linspace(-40, 40, 8001)
weight = 1 / (4 * np.cosh(w / 2)**2)
weight /= weight.sum()
phase = x * ((1 + w * kB * temp / EF)**-0.5 - 1)
thermal_loss = 1 - abs(np.sum(weight * np.exp(-1j * phase)))
X_th = np.pi * kB * temp * x / (2 * EF)
assert abs(thermal_loss / (X_th**2 / 6) - 1) < 0.01

# --- Neglected: Landau levels; thermally averaged density of states ---
hw = hbar * e * B / me
th = kB * temp / hw
X_L = 2 * np.pi**2 * th
damping = X_L / np.sinh(X_L)
q = np.arange(0, 8, 0.005)
wq = np.full(q.size, 0.005)
wq[0] /= 2
levels = np.arange(65)[:, None] + 0.5
ys = 40 + np.arange(16) / 16
dos = np.array([np.sum(wq / (4 * th * np.cosh(
    (levels + q**2 - y) / (2 * th))**2)) for y in ys])
wave = 2 * abs(np.mean((dos - np.sqrt(ys)) * np.exp(2j * np.pi * ys)))
wave_rel = wave / np.sqrt(ys.mean())
assert abs(wave_rel / (damping / np.sqrt(2 * ys.mean())) - 1) < 0.01
landau_dos = np.sqrt(hw / (2 * EF)) * damping
landau_period = B**2 * 2 * e / (hbar * kF**2)

# --- Neglected: size levels; room temperature; a 20 nm film ---
subband = np.pi * hbar * vF / d
rho_room = 1.7e-8                # rough copper resistivity, ohm m
mfp_room = hbar * kF / (density * e**2 * rho_room)
log_room = -d / mfp_room / np.log(10)

print(f"electron density (input)          {density:.2e} m^-3")
print(f"thickness d (input)               {d*1e6:.1f} um")
print(f"mean free path (input)            {mfp*1e6:.1f} um")
print(f"temperature (input)               {temp:.1f} K")
print(f"kF                                {kF*1e-9:.3f} nm^-1")
print(f"Fermi velocity                    {vF:.3e} m/s")
print(f"Fermi energy                      {EF/e:.3f} eV")
print(f"relaxation time                   {tau*1e12:.2f} ps")
print(f"kappa = d/mfp                     {kappa:.3f}")
print(f"period times thickness            {dB*d*1e6:.3f} T um")
print(f"PERIOD 2 pi hbar kF/(e d)         {dB:.4f} T")
print(f"PERIOD in kilogauss               {dB*10:.3f} kG")
print(f"field range simulated             {fields[0]:.0f} to {fields[-1]:.0f} T")
print(f"curvature zeros found             {len(zeros)}")
print(f"first zero                        {zeros[0]:.4f} T")
print(f"last zero                         {zeros[-1]:.4f} T")
print(f"raw period from zeros             {raw:.4f} T")
print(f"corrected period                  {corrected:.4f} T")
print(f"raw error                         {100*(raw/dB-1):.3f} %")
print(f"corrected error                   {100*(corrected/dB-1):.3f} %")
print(f"kF from corrected period          "
      f"{e*d*corrected/(2*np.pi*hbar)*1e-9:.3f} nm^-1")
for (out, target), name in zip(results[1:], ("film 2", "film 3")):
    print(f"{name}: formula, corrected reading  "
          f"{target:.4f}, {out[3]:.4f} T")
print(f"endpoint correction coefficient   {correction.real:.3f} (limit -9)")
print(f"phase x at 10 T                   {x:.2f} rad")
print(f"omega_c tau at 10 T               {e*B*tau/me:.1f}")
print(f"bulk resistivity rho0             {rho0*1e12:.3f} pOhm m")
print(f"smooth high-field rho/rho0        {plateau:.3f}")
print(f"simulated mean rho/rho0           {rho.mean():.4f}")
print(f"ripple amplitude/rho0 at 10 T     {ripples[0]:.3e}")
print(f"ripple amplitude/rho0 at 30 T     {ripples[1]:.3e}")
print(f"smooth sheet resistance           {plateau*rho0/d*1e9:.1f} nOhm")
print(f"ripple sheet resistance at 10 T   {ripples[0]*rho0/d*1e9:.4f} nOhm")
print(f"ripple factor for p = 0.5         {specular_factor:.4f}")
print(f"period change, 1 % P4 bulge       {100*(tip_radius-1):.2f} %")
print(f"phase spread, 1 % thickness       {0.01*x:.3f} rad at 10 T")
print(f"thermal amplitude loss at 10 T    {thermal_loss*1e6:.2f} ppm")
print(f"Landau spacing at 10 T            {hw/e*1e3:.3f} meV")
print(f"kB T                              {kB*temp/e*1e3:.3f} meV")
print(f"Landau density-of-states ripple   {landau_dos:.2e} (no disorder)")
print(f"Landau oscillation period, 10 T   {landau_period*1e3:.3f} mT")
print(f"size-level spacing at tip         {subband/e*1e3:.4f} meV")
print(f"room-temperature mean free path   {mfp_room*1e9:.0f} nm (rough)")
print(f"log10 exp(-d/mfp), room temp.     {log_room:.0f}")
print(f"period for a 20 nm film           {period(20e-9, kF):.0f} T")
print("done: every assertion held")
```

Printed output:

```
electron density (input)          8.50e+28 m^-3
thickness d (input)               50.0 um
mean free path (input)            100.0 um
temperature (input)               4.2 K
kF                                13.602 nm^-1
Fermi velocity                    1.575e+06 m/s
Fermi energy                      7.049 eV
relaxation time                   63.50 ps
kappa = d/mfp                     0.500
period times thickness            56.255 T um
PERIOD 2 pi hbar kF/(e d)         1.1251 T
PERIOD in kilogauss               11.251 kG
field range simulated             4 to 14 T
curvature zeros found             18
first zero                        4.2576 T
last zero                         13.7946 T
raw period from zeros             1.1220 T
corrected period                  1.1252 T
raw error                         -0.275 %
corrected error                   0.009 %
kF from corrected period          13.604 nm^-1
film 2: formula, corrected reading  0.9030, 0.9030 T
film 3: formula, corrected reading  0.7032, 0.7032 T
endpoint correction coefficient   -8.992 (limit -9)
phase x at 10 T                   55.85 rad
omega_c tau at 10 T               111.7
bulk resistivity rho0             6.574 pOhm m
smooth high-field rho/rho0        1.750
simulated mean rho/rho0           1.7500
ripple amplitude/rho0 at 10 T     1.153e-03
ripple amplitude/rho0 at 30 T     1.295e-04
smooth sheet resistance           230.1 nOhm
ripple sheet resistance at 10 T   0.1516 nOhm
ripple factor for p = 0.5         0.2500
period change, 1 % P4 bulge       -8.10 %
phase spread, 1 % thickness       0.558 rad at 10 T
thermal amplitude loss at 10 T    3.38 ppm
Landau spacing at 10 T            1.158 meV
kB T                              0.362 meV
Landau density-of-states ripple   2.34e-04 (no disorder)
Landau oscillation period, 10 T   1.642 mT
size-level spacing at tip         0.0651 meV
room-temperature mean free path   39 nm (rough)
log10 exp(-d/mfp), room temp.     -562
period for a 20 nm film           2813 T
done: every assertion held
```
